**Hole and electron currents in a 4H-SiC Schottky diode**

The program tests the ratio of hole diffusion to thermionic electron current, \((v_d/v_R)(N_v/N_D)\exp[-(E_g-\phi_B)/kT]\). Here \(v_d\) is the hole diffusion velocity, \(v_R\) the electron emission velocity, \(N_v\) the valence-band density of states, \(N_D\) the donor density, \(E_g\) the gap and \(\phi_B\) the barrier. It asserts that the thermionic formula agrees with a momentum-space sum using Fermi occupation, and that the carrier densities agree with band integrals. A mesh solution for the holes is compared with the diffusion formulas for thick and finite layers, and with the drift formula at 100 A/cm². The ratio is asserted at 0.1, 0.3 and 0.5 V, and the recombination estimate is compared with direct integration at 0.1 and 0.5 V. For rough typical parameters at 300 K, the output gives saturation currents of \(9.5\times10^{-14}\) A/cm² for electrons and \(2.2\times10^{-48}\) A/cm² for hole diffusion, a ratio of \(2.3\times10^{-35}\). At low bias, depletion-layer recombination is the larger hole current, but its share is only about \(10^{-23}\) of the electron current at 0.1 V. The remaining lines size image-force lowering, tunnelling, electron supply, donor ionization and heating.

## Numerical verification

```python
"""Unipolar conduction in a 4H-SiC Schottky diode.
Result under test: hole diffusion / thermionic electron current
  = (v_d/v_R) (N_v/N_D) exp(-(E_g - phi_B)/kT), independent of low bias.
v_d = D_p/L_p: hole diffusion velocity; v_R: electron emission velocity;
N_v: valence-band density of states; N_D: donors; E_g: gap; phi_B: barrier.
Lengths in cm, energies in eV, potentials in V, currents in A/cm2.
Material parameters are rough typical values."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q, k, h, m0 = const.e, const.k, const.h, const.m_e
T, gap, barrier, donors = 300.0, 3.26, 1.2, 1e16
mx, my, mz, valleys, mh = 0.58, 0.31, 0.33, 3, 1.0
mu_n, mu_p, tau, layer = 900.0, 115.0, 1e-6, 10e-4
eps = 9.7 * const.epsilon_0 / 100
Vt = k * T / q


def band_density(mass, temp):
    return 2 * (2 * np.pi * mass * m0 * k * temp / h**2)**1.5 * 1e-6


def emission_velocity(mass, temp):
    return 100 * np.sqrt(k * temp / (2 * np.pi * mass * m0))


def current_ratio(temp, gap_eV, barrier_eV):
    vt = k * temp / q
    v_diff = np.sqrt(mu_p * vt / tau)
    return (v_diff / emission_velocity(mz, temp) * band_density(mh, temp)
            / donors * np.exp(-(gap_eV - barrier_eV) / vt))


m_dos = (mx * my * mz)**(1 / 3)
Nc, Nv = valleys * band_density(m_dos, T), band_density(mh, T)
ni = np.sqrt(Nc * Nv) * np.exp(-gap / (2 * Vt))
phi_n = Vt * np.log(Nc / donors)
V_bi = barrier - phi_n
p_bulk = ni**2 / donors
p_metal = Nv * np.exp(-(gap - barrier) / Vt)
n_metal = Nc * np.exp(-barrier / Vt)
v_R, v_hole = emission_velocity(mz, T), emission_velocity(mh, T)
D_p = mu_p * Vt
L_p = np.sqrt(D_p * tau)
v_d = D_p / L_p
richardson = (4 * np.pi * q * k**2 * m0 / h**3 * 1e-4
              * valleys * np.sqrt(mx * my))
J_te = richardson * T**2 * np.exp(-barrier / Vt)
J_p0 = q * v_d * p_bulk
ratio = current_ratio(T, gap, barrier)


# Electron flux over the barrier, summed over momentum with Fermi occupation
def electron_flux(height):
    u = np.linspace(-5, 5, 101)
    g, w = np.polynomial.legendre.leggauss(60)
    uz, wz = 2.5 * (g + 1), 2.5 * w
    energy = (u[:, None, None]**2 / mx + u[None, :, None]**2 / my
              + uz[None, None, :]**2 / mz)
    occupied = 1 / (1 + np.exp(energy + height / Vt))
    total = np.sum(occupied * (uz * wz / mz)) * (u[1] - u[0])**2
    scale = np.sqrt(2 * m0 * k * T)
    return q * valleys * 2 * scale**4 / (h**3 * m0) * total * 1e-4


assert abs(electron_flux(barrier) / J_te - 1) < 1e-6
assert abs(richardson * T**2 / (q * Nc) / v_R - 1) < 1e-9


# Carrier densities from integrals over parabolic bands
def carrier_density(mass, copies, depth):
    pref = copies * (2 * mass * m0 * k * T / const.hbar**2)**1.5
    pref *= 1e-6 / (2 * np.pi**2)
    value = quad(lambda t: 2 * t * t / (1 + np.exp(t * t + depth / Vt)),
                 0, 7, epsabs=0, epsrel=1e-10)[0]
    return pref * value


depth_num = brentq(lambda e: carrier_density(m_dos, valleys, e) / donors - 1,
                   0.02, 0.6)
p_bulk_num = carrier_density(mh, 1, gap - depth_num)
assert abs(depth_num - phi_n) < 1e-4
assert abs(p_bulk_num / p_bulk - 1) < 2e-3


# Hole transport on a mesh: depletion layer, then neutral layer
def hole_transport(bias, thickness, lifetime, absorbing, field=0.0):
    """Return edge flux/(p_bulk*(exp(v)-1)) and edge density/(p_bulk*exp(v))."""
    bend = V_bi - bias
    width = np.sqrt(2 * eps * bend / (q * donors))
    edge = 1500
    x = np.concatenate([np.linspace(-width, 0, edge + 1),
                        np.linspace(0, thickness, 4001)[1:]])
    lift = np.where(x < 0, bend * (x / width)**2, field * x)
    weight = np.exp(lift / Vt)
    step = np.diff(x)
    link = D_p / (step * 0.5 * (1 / weight[1:] + 1 / weight[:-1]))
    volume = np.zeros(len(x))
    volume[edge:-1] += step[edge:] / 2
    volume[edge + 1:] += step[edge:] / 2
    diag = volume * weight / lifetime
    diag[:-1] += link
    diag[1:] += link
    rhs = volume / lifetime
    diag[0] += v_hole * weight[0]
    rhs[0] += v_hole * np.exp(V_bi / Vt)
    bands = np.zeros((3, len(x)))
    bands[0, 1:], bands[1], bands[2, :-1] = -link, diag, -link
    if absorbing:
        bands[1, -1], bands[2, -2] = 1.0, 0.0
        rhs[-1] = 1 / weight[-1]
    phi = solve_banded((1, 1), bands, rhs)
    flux = link[edge - 1] * (phi[edge - 1] - phi[edge])
    return flux / np.expm1(bias / Vt), phi[edge] / np.exp(bias / Vt)


for bias in (0.1, 0.3, 0.5):
    v_num, edge_fraction = hole_transport(bias, 8 * L_p, tau, False)
    assert abs(v_num / v_d - 1) < 5e-3 and abs(edge_fraction - 1) < 5e-3
    holes = q * p_bulk_num * v_num * np.expm1(bias / Vt)
    electrons = electron_flux(barrier - bias) - electron_flux(barrier)
    assert abs(holes / electrons / ratio - 1) < 1e-2
v_reflect = v_d * np.tanh(layer / L_p)
v_absorb = v_d / np.tanh(layer / L_p)
assert abs(hole_transport(0.5, layer, tau, False)[0] / v_reflect - 1) < 1e-2
assert abs(hole_transport(0.5, layer, tau, True)[0] / v_absorb - 1) < 1e-2


# Recombination through midgap traps inside the depletion layer
def recombination(bias):
    bend = V_bi - bias
    width = np.sqrt(2 * eps * bend / (q * donors))
    x = np.linspace(0, width, 20001)
    lift = bend * (1 - x / width)**2
    n = donors * np.exp(-lift / Vt)
    p = p_bulk * np.exp((bias + lift) / Vt)
    rate = ni**2 * np.expm1(bias / Vt) / (tau * (n + p + 2 * ni))
    surface_field = 2 * bend / width
    estimate = q * p_metal * Vt / surface_field / tau * -np.expm1(-bias / Vt)
    return q * trapezoid(rate, x), estimate


for bias in (0.1, 0.5):
    rec, rec_estimate = recombination(bias)
    assert abs(rec / rec_estimate - 1) < 0.05
assert n_metal > p_metal

# Currents at the example bias
bias = 0.5
J_n = J_te * np.expm1(bias / Vt)
J_p = J_p0 * np.expm1(bias / Vt)
rec_low, rec_mid = recombination(0.1)[0], recombination(bias)[0]
share_low = rec_low / (J_te * np.expm1(0.1 / Vt))
share_mid = rec_mid / J_n
assert share_mid < share_low and rec_mid > J_p

# Hole drift at a large on-state current
J_on = 100.0
V_on = Vt * np.log1p(J_on / J_te)
E_on = J_on / (q * mu_n * donors)
v_sweep = mu_p * E_on / -np.expm1(-E_on * layer / Vt)
v_check = hole_transport(V_on, layer, 1.0, True, E_on)[0]
assert abs(v_check / v_sweep - 1) < 0.02
v_on = hole_transport(V_on, layer, tau, True, E_on)[0]
ratio_on = q * p_bulk * v_on * np.expm1(V_on / Vt) / J_on

# Sizes of neglected effects at the example bias
bend = V_bi - bias
width = np.sqrt(2 * eps * bend / (q * donors))
surface_field = 2 * bend / width
image = np.sqrt(q * surface_field / (4 * np.pi * eps))
gl_x, gl_w = np.polynomial.legendre.leggauss(40)


def tunnel_weight(depth):
    turn = width * (1 - np.sqrt(1 - depth / bend))
    x = turn * (gl_x + 1) / 2
    height = depth - bend * (1 - (1 - x / width)**2)
    kappa = np.sqrt(2 * mz * m0 * q * np.maximum(height, 0)) / const.hbar
    action = 2 * np.sum(gl_w * kappa) * turn / 2 * 0.01
    return np.exp(depth / Vt - action) / Vt


tunnel = 1 + quad(tunnel_weight, 0, bend, limit=200)[0]
x = np.linspace(0, width, 20001)
drop = bend * (1 - (1 - x / width)**2)
v_supply = min(mu_n * Vt / trapezoid(np.exp(-drop / Vt), x), 2e7)
supply = 1 / (1 + v_R / v_supply)
donor_level = 0.12
n1 = Nc / 2 * np.exp(-donor_level / Vt)
ionized = (-n1 + np.sqrt(n1**2 + 4 * n1 * donors)) / (2 * donors)
T_hot, gap_slope = 448.0, 4e-4
gap_hot = gap - gap_slope * (T_hot - T)
ratio_hot = current_ratio(T_hot, gap_hot, barrier)
gap_control, barrier_control = 1.1, 0.8
ratio_control = current_ratio(T, gap_control, barrier_control)
assert max(ratio, ratio_hot, ratio_on, share_low) < 1e-10


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Temperature", T, "K")
show("Thermal energy kT", Vt, "eV")
show("Gap", gap, "eV")
show("Barrier", barrier, "eV")
show("Donor density", donors, "cm^-3")
print(f"Electron masses x, y, z: {mx}, {my}, {mz} m0; valleys: {valleys}")
show("Hole density-of-states mass", mh, "m0")
print(f"Electron, hole mobility: {mu_n:.0f}, {mu_p:.0f} cm2/Vs")
show("Lifetime", tau * 1e6, "us")
show("Layer thickness", layer * 1e4, "um")
show("Relative permittivity", eps * 100 / const.epsilon_0)
show("Conduction-band density Nc", Nc, "cm^-3")
show("Valence-band density Nv", Nv, "cm^-3")
show("Intrinsic density", ni, "cm^-3")
show("Fermi level below conduction band", phi_n, "eV")
show("Built-in potential", V_bi, "V")
show("Equilibrium bulk hole density", p_bulk, "cm^-3")
show("Hole density at metal", p_metal, "cm^-3")
show("Equilibrium electron density at metal", n_metal, "cm^-3")
show("Richardson constant", richardson, "A/cm2K2")
show("Electron emission velocity v_R", v_R, "cm/s")
show("Hole diffusion coefficient", D_p, "cm2/s")
show("Hole diffusion length", L_p * 1e4, "um")
show("Hole diffusion velocity v_d", v_d, "cm/s")
show("Thermionic saturation current", J_te, "A/cm2")
show("Hole diffusion saturation current", J_p0, "A/cm2")
show("Hole diffusion/electron ratio", ratio)
show("Energy difference gap - barrier", gap - barrier, "eV")
show("Boltzmann factor of gap - barrier", np.exp(-(gap - barrier) / Vt))
show("Velocity factor v_d/v_R", v_d / v_R)
show("Density factor Nv/N_D", Nv / donors)
show("Mesh/formula hole velocity at 0.5 V, thick layer", v_num / v_d)
show("Mesh edge density / ideal at 0.5 V", edge_fraction)
show("Electron current at 0.5 V", J_n, "A/cm2")
show("Hole diffusion current at 0.5 V", J_p, "A/cm2")
show("Recombination current at 0.1 V", rec_low, "A/cm2")
show("Recombination current at 0.5 V", rec_mid, "A/cm2")
show("Recombination/electron ratio at 0.1 V", share_low)
show("Recombination/electron ratio at 0.5 V", share_mid)
show("Finite layer, reflecting back: factor on J_p0", v_reflect / v_d)
show("Finite layer, absorbing back: factor on J_p0", v_absorb / v_d)
show("Control gap", gap_control, "eV")
show("Control barrier", barrier_control, "eV")
show("Control hole diffusion/electron ratio", ratio_control)
show("Interface field at 0.5 V", surface_field / 1e6, "MV/cm")
show("Image-force lowering at 0.5 V", image, "eV")
show("Image-force factor on electron current", np.exp(image / Vt))
show("WKB tunnelling factor at 0.5 V, no image force", tunnel)
show("Finite-supply factor on electron current at 0.5 V", supply)
show("Ionized fraction for a 0.12 eV donor", ionized)
show("Diffusion-ratio factor for 0.1 eV in gap or barrier", np.exp(0.1 / Vt))
print(f"Hot case: {T_hot:.0f} K, gap {gap_hot:.3f} eV")
show("Hole diffusion/electron ratio in hot case", ratio_hot)
show("On-state current", J_on, "A/cm2")
show("Junction bias at on-state current", V_on, "V")
show("Ohmic field at on-state current", E_on, "V/cm")
show("Hole entry velocity with drift, absorbing back", v_on, "cm/s")
show("Hole/electron ratio at on-state current, absorbing back", ratio_on)
print("checks complete")
```

Output:

```
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Gap: 3.26 eV
Barrier: 1.2 eV
Donor density: 1e+16 cm^-3
Electron masses x, y, z: 0.58, 0.31, 0.33 m0; valleys: 3
Hole density-of-states mass: 1 m0
Electron, hole mobility: 900, 115 cm2/Vs
Lifetime: 1 us
Layer thickness: 10 um
Relative permittivity: 9.7
Conduction-band density Nc: 1.834e+19 cm^-3
Valence-band density Nv: 2.509e+19 cm^-3
Intrinsic density: 8.885e-09 cm^-3
Fermi level below conduction band: 0.1943 eV
Built-in potential: 1.006 V
Equilibrium bulk hole density: 7.895e-33 cm^-3
Hole density at metal: 6.21e-16 cm^-3
Equilibrium electron density at metal: 0.1271 cm^-3
Richardson constant: 152.9 A/cm2K2
Electron emission velocity v_R: 4.683e+06 cm/s
Hole diffusion coefficient: 2.973 cm2/s
Hole diffusion length: 17.24 um
Hole diffusion velocity v_d: 1724 cm/s
Thermionic saturation current: 9.538e-14 A/cm2
Hole diffusion saturation current: 2.181e-48 A/cm2
Hole diffusion/electron ratio: 2.287e-35
Energy difference gap - barrier: 2.06 eV
Boltzmann factor of gap - barrier: 2.475e-35
Velocity factor v_d/v_R: 0.0003682
Density factor Nv/N_D: 2509
Mesh/formula hole velocity at 0.5 V, thick layer: 0.9973
Mesh edge density / ideal at 0.5 V: 0.9973
Electron current at 0.5 V: 2.394e-05 A/cm2
Hole diffusion current at 0.5 V: 5.473e-40 A/cm2
Recombination current at 0.1 V: 4.397e-35 A/cm2
Recombination current at 0.5 V: 6.086e-35 A/cm2
Recombination/electron ratio at 0.1 V: 9.839e-24
Recombination/electron ratio at 0.5 V: 2.542e-30
Finite layer, reflecting back: factor on J_p0: 0.5226
Finite layer, absorbing back: factor on J_p0: 1.913
Control gap: 1.1 eV
Control barrier: 0.8 eV
Control hole diffusion/electron ratio: 8.431e-06
Interface field at 0.5 V: 0.04344 MV/cm
Image-force lowering at 0.5 V: 0.02539 eV
Image-force factor on electron current: 2.671
WKB tunnelling factor at 0.5 V, no image force: 1.502
Finite-supply factor on electron current at 0.5 V: 0.8103
Ionized fraction for a 0.12 eV donor: 0.9069
Diffusion-ratio factor for 0.1 eV in gap or barrier: 47.85
Hot case: 448 K, gap 3.201 eV
Hole diffusion/electron ratio in hot case: 5.235e-23
On-state current: 100 A/cm2
Junction bias at on-state current: 0.8941 V
Ohmic field at on-state current: 69.35 V/cm
Hole entry velocity with drift, absorbing back: 8705 cm/s
Hole/electron ratio at on-state current, absorbing back: 1.154e-34
checks complete
```
